# Uniqueness of the Equilibrium Hartree Schrödinger–Poisson Potential in a Gated Film: test program

```python
"""Uniqueness of the equilibrium Hartree Schrodinger-Poisson potential.

Result under test: for fixed Fermi level (energy zero) and gate potentials,
  -(eps u')' = q (n[u] - N),   q = e^2/eps0,
has one solution u, because integral (n[u1]-n[u2]) (u1-u2) dx <= 0.
u: electron electrostatic energy (eV); n: electron density (nm^-3);
N: fixed net positive ion density (nm^-3); eps: relative permittivity.
Each subband has sheet density F(E) = C kT ln(1+exp(-E/kT)).
Omega is the grand potential per area; J is the convex functional whose
minimum solves the equations. Lengths are in nm, energies in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import expit, spence

rng = np.random.default_rng(7)
temperature = 300.0
kT = sc.k * temperature / sc.e
q = sc.e / sc.epsilon_0 * 1e9
kin = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
t_ox, t_film = 1.0, 6.0
length = 2 * t_ox + t_film
eps_ox, eps_film = 3.9, 11.7
barrier_height, mass_ox = 3.1, 0.5
gate_left, gate_right = -0.60, -0.30
acceptors = 1e-3
m_l, m_t = 0.92, 0.19
# confinement mass, in-plane density-of-states mass, valley count
valleys = [(m_l, m_t, 2), (m_t, np.sqrt(m_l * m_t), 4)]
dos = [g * md / (2 * np.pi * kin) for _, md, g in valleys]


def occupation(energy, c, thermal=kT):
    return c * thermal * np.logaddexp(0, -energy / thermal)


def grand_level(energy, c):
    return c * kT**2 * spence(1 + np.exp(-energy / kT))


class Device:
    def __init__(self, h):
        self.h = h
        cells = int(round(length / h))
        self.x = h * np.arange(1, cells)
        mid = h * (np.arange(cells) + 0.5)
        film = (mid > t_ox) & (mid < t_ox + t_film)
        self.eps = np.where(film, eps_film, eps_ox)
        node = lambda c: (c[1:] + c[:-1]) / 2
        self.barrier = node(np.where(film, 0.0, barrier_height))
        self.ions = node(np.where(film, -acceptors, 0.0))
        self.A = self.stiffness(self.eps)
        self.T = [self.stiffness(kin / np.where(film, m, mass_ox))
                  for m, _, _ in valleys]
        self.b = np.zeros(cells - 1)
        self.b[0] = self.eps[0] * gate_left / h**2
        self.b[-1] = self.eps[-1] * gate_right / h**2

    def stiffness(self, c):
        return (np.diag(c[1:] + c[:-1]) - np.diag(c[1:-1], 1)
                - np.diag(c[1:-1], -1)) / self.h**2

    def states(self, u):
        return [np.linalg.eigh(T + np.diag(self.barrier + u))
                for T in self.T]

    def density(self, u, st=None, thermal=kT):
        st = self.states(u) if st is None else st
        return sum(psi**2 @ occupation(E, c, thermal)
                   for (E, psi), c in zip(st, dos)) / self.h

    def response(self, st):
        """Matrix dn_k/du_l from first-order perturbation theory."""
        chi = 0
        for (E, psi), c in zip(st, dos):
            F = occupation(E, c)
            dE = E[:, None] - E[None, :]
            close = abs(dE) < 1e-6
            slope = -c * expit(-(E[:, None] + E[None, :]) / (2 * kT))
            D = np.where(close, slope,
                         (F[:, None] - F[None, :]) / np.where(close, 1, dE))
            pair = (psi[:, :, None] * psi[:, None, :]).reshape(len(E), -1)
            chi = chi + (pair * D.ravel()) @ pair.T / self.h
        return chi

    def omega(self, u, st=None):
        st = self.states(u) if st is None else st
        return sum(grand_level(E, c).sum() for (E, _), c in zip(st, dos))

    def J(self, u, st=None):
        full = np.concatenate(([gate_left], u, [gate_right]))
        field = np.sum(self.eps * np.diff(full)**2) / (2 * q * self.h)
        return field + self.h * self.ions @ u - self.omega(u, st)

    def poisson(self, u):
        return np.linalg.solve(
            self.A, self.b + q * (self.density(u) - self.ions))

    def norm(self, w):
        return np.sqrt(self.h * w @ self.A @ w)

    def newton(self, u):
        for _ in range(100):
            st = self.states(u)
            r = (self.A @ u - self.b) / q + self.ions - self.density(u, st)
            d = -np.linalg.solve(self.A / q - self.response(st), r)
            J0, slope, t = self.J(u, st), self.h * r @ d, 1.0
            while (self.J(u + t * d) > J0 + 1e-4 * t * slope
                   + 1e-12 * (1 + abs(J0))):
                t /= 2
                assert t > 1e-12
            u = u + t * d
            if t == 1 and np.max(abs(d)) < 1e-10:
                return u
        raise AssertionError("Newton minimization did not converge")


dev = Device(0.1)
x, h = dev.x, dev.h
laplace = gate_left + (gate_right - gate_left) * x / length


def random_potential(size):
    modes = np.arange(1, 9)
    return laplace + size * np.sin(
        np.pi * np.outer(x, modes) / length) @ (
        rng.normal(size=8) / np.sqrt(modes))


# Subband occupation and grand potential against their defining integrals.
for E in (-0.15, 0.02, 0.2):
    c = dos[0]
    I1 = quad(lambda s: c * expit(-(E + s) / kT), 0, 2, epsabs=1e-13,
              limit=200)[0]
    I2 = -quad(lambda s: occupation(E + s, c), 0, 2, epsabs=1e-13,
               limit=200)[0]
    assert abs(I1 / occupation(E, c) - 1) < 1e-7
    assert abs(I2 / grand_level(E, c) - 1) < 1e-7

# Monotonicity, its double-sum form, and the grand-potential bounds.
pairs, largest, identity_error = 100, -np.inf, 0.0
for _ in range(pairs):
    u1, u2 = random_potential(0.3), random_potential(0.3)
    s1, s2 = dev.states(u1), dev.states(u2)
    n1, n2, w = dev.density(u1, s1), dev.density(u2, s2), u1 - u2
    direct = h * (n1 - n2) @ w
    double = 0.0
    for (a, pa), (b, pb), c in zip(s1, s2, dos):
        double += np.sum((occupation(a, c)[:, None] - occupation(b, c))
                         * (a[:, None] - b) * (pa.T @ pb)**2)
    identity_error = max(identity_error, abs(direct / double - 1))
    largest = max(largest, direct)
    change = dev.omega(u1, s1) - dev.omega(u2, s2)
    assert h * n1 @ w < change < h * n2 @ w
assert largest < 0 and identity_error < 1e-7
step = 1e-4
numeric = (dev.omega(u1 + step * w) - dev.omega(u1 - step * w)) / (2 * step)
assert abs(numeric / (h * n1 @ w) - 1) < 1e-4

# Widely different starts must reach the same minimum.
starts = [laplace, laplace + 2 * np.sin(np.pi * x / length)]
starts += [random_potential(0.8) for _ in range(4)]
solutions = [dev.newton(s) for s in starts]
u = solutions[0]
spread = max(np.max(abs(s - u)) for s in solutions)
start_distance = max(np.max(abs(s - u)) for s in starts)
assert spread < 1e-8

# A separate damped iteration, with an error certificate on the way.
S = np.sum(h / dev.eps)
mix, v = 0.05, laplace.copy()
for k in range(500):
    new = dev.poisson(v)
    if k == 60:
        trial_error = np.max(abs(v - u))
        trial_bound = np.sqrt(S) / 2 * dev.norm(v - new)
    v = v + mix * (new - v)
mix_difference = np.max(abs(v - u))
assert mix_difference < 1e-7 and trial_error <= trial_bound
for _ in range(30):
    trial = random_potential(0.2)
    gap = dev.norm(trial - dev.poisson(trial))
    distance = dev.norm(trial - u)
    assert distance <= gap
    assert np.max(abs(trial - u)) <= np.sqrt(S) / 2 * gap
    assert dev.J(trial) - dev.J(u) >= distance**2 / (2 * q)

# Error multiplication by the undamped iteration.
st = dev.states(u)
n, chi = dev.density(u, st), dev.response(st)
lam, modes = eigh(-q * (chi + chi.T) / 2, dev.A)
mode = modes[:, -1] / np.max(abs(modes[:, -1]))
delta = 1e-5
moved = (dev.poisson(u + delta * mode)
         - dev.poisson(u - delta * mode)) / (2 * delta)
assert np.max(abs(moved + lam[-1] * mode)) < 1e-3 * lam[-1]
assert lam[-1] > 1 and lam[0] > -1e-8
v = u + 1e-3 * mode
history = [v]
for _ in range(100):
    history.append(dev.poisson(history[-1]))
plain_one = np.max(abs(history[-1] - history[-2]))
plain_two = np.max(abs(history[-1] - history[-3]))
assert plain_one > 0.1

# A positive bump on one side of the film. In a cold flat film with one
# occupied subband and the Fermi level 0.6 of the level spacing above it,
# density must rise at the point observed on the other side.
cold_temperature, filling = 10.0, 0.6
cold_kT = sc.k * cold_temperature / sc.e
flat_levels = dev.states(np.zeros_like(x))[0][0]
spacing = flat_levels[1] - flat_levels[0]
u_cold = np.full_like(x, -(flat_levels[0] + filling * spacing))
k_bump = int(round((t_ox + t_film / 4) / h)) - 1
k_up = int(round((t_ox + 3 * t_film / 4) / h)) - 1
bump = 0.005 * np.exp(-((x - x[k_bump]) / 0.3)**2 / 2)
far_change = []
for base, thermal in ((u_cold, cold_kT), (u, kT)):
    before = dev.density(base, thermal=thermal)
    dn = dev.density(base + bump, thermal=thermal) - before
    assert h * dn.sum() < 0
    assert h * dn @ bump < 0
    far_change.append(100 * dn[k_up] / before[k_up])
assert far_change[0] > 0

# Grid refinement.
fine = Device(0.05)
uf = fine.newton(np.interp(fine.x, np.r_[0, x, length],
                           np.r_[gate_left, u, gate_right]))
sheet = h * n.sum()
sheet_fine = fine.h * fine.density(uf).sum()
grid_sheet = 100 * abs(sheet_fine / sheet - 1)
grid_u = np.max(abs(uf[1::2] - u))
assert grid_sheet < 2 and grid_u < 0.01

# Approximate sizes of neglected effects. The image formula is for a single
# interface with a semi-infinite oxide. The gates 1 nm behind the interfaces
# change both size and sign: the full stack gives about -3 meV at the peak.
# The nonparabolic DOS increase counts in-plane energy only; the confinement
# kinetic energy, about 38 meV, brings it to about 7%.
E0, psi0 = st[0]
F0 = occupation(E0, dos[0])
n_two = psi0**2 @ F0 / h
share = 100 * F0.sum() / sheet
exchange = q / (4 * np.pi * eps_film) * (
    3 * n_two.max() / 2 / np.pi)**(1 / 3)
peak = x[np.argmax(n)]
depth = min(peak - t_ox, t_ox + t_film - peak)
image = q / (4 * np.pi) * (eps_film - eps_ox) / (
    (eps_film + eps_ox) * 4 * eps_film * depth)
plane_energy = -grand_level(E0[0], dos[0]) / F0[0]
alpha_np = 0.5
full_u = np.r_[gate_left, u, gate_right]
i_ox = int(round(t_ox / h))
u_mid = (full_u[:i_ox] + full_u[1:i_ox + 1]) / 2
kappa = np.sqrt((barrier_height + u_mid - E0[0]) * mass_ox / kin)
transmission = np.exp(-2 * h * kappa.sum())
kinetic = psi0[:, 0] @ dev.T[0] @ psi0[:, 0]
hbar_eV = sc.hbar / sc.e
rate = kinetic / (np.pi * hbar_eV)
leakage = sc.e * sheet * 1e14 * rate * transmission
width = hbar_eV * rate * transmission
in_film = (x > t_ox - h / 2) & (x < t_ox + t_film + h / 2)
gap_si, Nv = 1.12, 3e19
holes = Nv * np.exp((u[in_film].max() - gap_si) / kT) * t_film * 1e-7
field_left = 10 * abs(full_u[i_ox] - gate_left) / t_ox
field_right = 10 * abs(full_u[-1 - i_ox] - gate_right) / t_ox


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Thermal energy kT", kT, "eV", ".5f")
show("Film thickness", t_film, "nm")
show("Each oxide thickness", t_ox, "nm")
show("Relative permittivity, film", eps_film)
show("Relative permittivity, oxide", eps_ox)
show("Oxide barrier", barrier_height, "eV")
show("Oxide mass", mass_ox, "m_e")
show("Longitudinal mass", m_l, "m_e")
show("Transverse mass", m_t, "m_e")
show("Acceptor density", acceptors * 1e21, "cm^-3")
show("Left gate u", gate_left, "eV")
show("Right gate u", gate_right, "eV")
show("Grid spacing", h, "nm")
show("Random pairs tested", pairs)
show("Largest monotonicity integral", largest, "eV/nm^2")
show("Double-sum relative error", identity_error, fmt=".1e")
show("Newton starts", len(starts))
show("Largest start distance", start_distance, "eV", ".3f")
show("Spread of Newton solutions", spread, "eV", ".1e")
show("Damped-Newton difference", mix_difference, "eV", ".1e")
show("Electron sheet density", sheet * 1e14, "cm^-2", ".4e")
show("Share in two-valley group", share, "%", ".1f")
show("Two-valley level 1", E0[0], "eV", ".4f")
show("Two-valley level 2", E0[1], "eV", ".4f")
show("Four-valley level 1", st[1][0][0], "eV", ".4f")
show("u at left interface", full_u[i_ox], "eV", ".4f")
show("u at film centre", np.interp(length / 2, x, u), "eV", ".4f")
show("u at right interface", full_u[-1 - i_ox], "eV", ".4f")
show("Peak electron density", n.max() * 1e21, "cm^-3", ".3e")
show("Integral S of dx/eps", S, "nm", ".4f")
show("Damped mixing fraction", mix)
show("Trial error after 60 steps", trial_error, "eV", ".3e")
show("Certified trial bound", trial_bound, "eV", ".3e")
show("Largest lambda", lam[-1], fmt=".3f")
show("Local mixing limit", 2 / (1 + lam[-1]), fmt=".3f")
show("Plain iteration, last change", plain_one, "eV", ".3f")
show("Plain iteration, two-step change", plain_two, "eV", ".1e")
show("Bump height", bump.max() * 1000, "meV", ".1f")
show("Bump position", x[k_bump], "nm", ".1f")
show("Density observed at", x[k_up], "nm", ".1f")
show("Cold flat film, temperature", cold_temperature, "K")
show("Cold film, level spacing", spacing * 1000, "meV", ".2f")
show("Cold film, (mu-E1)/spacing", filling)
show("Cold film, density change", far_change[0], "%", ".3f")
show("300 K device, density change", far_change[1], "%", ".4f")
show("Sheet change on half grid", grid_sheet, "%", ".3f")
show("Largest u change on half grid", grid_u * 1000, "meV", ".3f")
show("Exchange shift, rough size", exchange * 1000, "meV", ".1f")
show("Image shift, one interface, no gates", image * 1000, "meV", ".1f")
show("Mean in-plane energy", plane_energy * 1000, "meV", ".1f")
show("Nonparabolicity, rough input", alpha_np, "1/eV")
show("DOS increase, in-plane part", 200 * alpha_np * plane_energy, "%", ".1f")
show("Left-oxide WKB transmission", transmission, fmt=".2e")
show("Left-gate leakage, rough", leakage, "A/cm^2", ".2e")
show("Tunnelling level width", width, "eV", ".2e")
show("Hole sheet density, upper size", holes, "cm^-2", ".1e")
show("Left oxide field", field_left, "MV/cm", ".2f")
show("Right oxide field", field_right, "MV/cm", ".2f")
print("all good")
```

It prints:

```
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Film thickness: 6 nm
Each oxide thickness: 1 nm
Relative permittivity, film: 11.7
Relative permittivity, oxide: 3.9
Oxide barrier: 3.1 eV
Oxide mass: 0.5 m_e
Longitudinal mass: 0.92 m_e
Transverse mass: 0.19 m_e
Acceptor density: 1e+18 cm^-3
Left gate u: -0.6 eV
Right gate u: -0.3 eV
Grid spacing: 0.1 nm
Random pairs tested: 100
Largest monotonicity integral: -0.8551 eV/nm^2
Double-sum relative error: 3.3e-14
Newton starts: 6
Largest start distance: 2.743 eV
Spread of Newton solutions: 1.1e-14 eV
Damped-Newton difference: 9.8e-14 eV
Electron sheet density: 1.2513e+13 cm^-2
Share in two-valley group: 55.2 %
Two-valley level 1: -0.0186 eV
Two-valley level 2: 0.0124 eV
Four-valley level 1: 0.0268 eV
u at left interface: -0.1938 eV
u at film centre: 0.0131 eV
u at right interface: -0.0978 eV
Peak electron density: 4.135e+19 cm^-3
Integral S of dx/eps: 1.0256 nm
Damped mixing fraction: 0.05
Trial error after 60 steps: 7.894e-04 eV
Certified trial bound: 2.371e-03 eV
Largest lambda: 12.079
Local mixing limit: 0.153
Plain iteration, last change: 26.969 eV
Plain iteration, two-step change: 0.0e+00 eV
Bump height: 5.0 meV
Bump position: 2.5 nm
Density observed at: 5.5 nm
Cold flat film, temperature: 10 K
Cold film, level spacing: 32.25 meV
Cold film, (mu-E1)/spacing: 0.6
Cold film, density change: 2.526 %
300 K device, density change: -0.3816 %
Sheet change on half grid: 0.132 %
Largest u change on half grid: 0.498 meV
Exchange shift, rough size: 30.1 meV
Image shift, one interface, no gates: 15.4 meV
Mean in-plane energy: 33.9 meV
Nonparabolicity, rough input: 0.5 1/eV
DOS increase, in-plane part: 3.4 %
Left-oxide WKB transmission: 6.46e-06
Left-gate leakage, rough: 2.39e+02 A/cm^2
Tunnelling level width: 7.85e-08 eV
Hole sheet density, upper size: 4.6e-06 cm^-2
Left oxide field: 4.06 MV/cm
Right oxide field: 2.02 MV/cm
all good
```
